# Carr-Purcell Decoupling of Power-Law Gaussian Dephasing Noise: verification in Python

```python
"""
Result under test: for a qubit H = hbar*beta(t)*sigma_z/2 with Gaussian noise of
two-sided spectrum S(w) = A/|w|^alpha and N ideal pi pulses at (j-1/2)T/N,
    coherence W = exp(-chi),  chi = A * C_N * T^(alpha+1),
    C_N -> K * N^(-alpha),    K = 4*lambda(alpha+2)/pi^(alpha+2),
so the 1/e time T2 grows as N^(alpha/(alpha+1)) for 0 < alpha < 3
(even N: up to alpha < 4; for 4 < alpha < 5 only as N^(4/(alpha+1))).
lambda(s) = sum over odd k of k^(-s); y(t) = +-1 is the switching function;
x = w*T is the dimensionless frequency; d = jumps of y at switching times s = t/T.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq
from scipy.special import zeta, gamma

mp.mp.dps = 30
rng = np.random.default_rng(12345)


def switching_function(s, N):
    """y at dimensionless times s in (0,1)."""
    return 1.0 - 2.0 * (np.floor(s * N + 0.5).astype(int) % 2)


def filter_closed(x, N):
    """|y~|^2 / T^2 in closed form."""
    theta = x / (2 * N)
    u = theta - np.pi / 2
    return 16 / x**2 * np.sin(theta / 2)**4 * (np.sin(N * u) / np.sin(u))**2


def filter_from_jumps(x, N):
    """|y~|^2 / T^2 from the explicit sum over switching times."""
    total = np.ones_like(x, dtype=complex)
    for j in range(1, N + 1):
        total += 2 * (-1)**j * np.exp(1j * x * (j - 0.5) / N)
    total += (-1)**(N + 1) * np.exp(1j * x)
    return np.abs(total)**2 / x**2


def weight_exact(alpha, N):
    """C_N from the finite time-domain sum over pairs of switching times."""
    if alpha == 1:
        prefactor = 1 / (4 * mp.pi)
        h = lambda s: s * s * mp.log(s)
    else:
        a = mp.mpf(alpha)
        prefactor = -1 / (4 * mp.gamma(a + 2) * mp.cos(mp.pi * a / 2))
        h = lambda s: s**(a + 1)
    pairs = mp.mpf(0)
    for m in range(1, N):
        pairs += 4 * (-1)**m * (N - m) * h(mp.mpf(m))
    for j in range(1, N + 1):
        pairs += 4 * (-1)**j * h(mp.mpf(j) - mp.mpf(1) / 2)
    pairs += (-1)**(N + 1) * h(mp.mpf(N))
    return float(prefactor * 2 * pairs / mp.mpf(N)**(alpha + 1))


def odd_sum(s):
    return (1 - 2.0**(-s)) * zeta(s)


def K_comb(alpha):
    return 4 * odd_sum(alpha + 2) / np.pi**(alpha + 2)


def L_leak(alpha):
    return 1 / (128 * gamma(alpha - 2) * np.sin(np.pi * (alpha - 3) / 2))


# --- toggling frame: propagate a real spin with explicit pulses ---
N, steps = 4, 800
dt = 1.0 / steps
mid = (np.arange(steps) + 0.5) * dt
beta = np.cumsum(rng.normal(size=steps)) * 0.3
pulse = -1j * np.array([[0, 1], [1, 0]])
psi = np.array([1, 1], dtype=complex) / np.sqrt(2)
pulse_steps = [steps * (2 * j - 1) // (2 * N) for j in range(1, N + 1)]
for n in range(steps):
    if n in pulse_steps:
        psi = pulse @ psi
    psi = np.exp(-0.5j * beta[n] * dt * np.array([1, -1])) * psi
phase = np.sum(switching_function(mid, N) * beta) * dt
assert abs(psi[1] / psi[0] - np.exp(1j * phase)) < 1e-10

# --- closed filter function against direct integration of y(t) ---
x_test = np.array([0.7, 3.1, 9.3, 20.2, 41.0])
for N in (1, 2, 5, 8):
    n = 2 * N * 4000
    s = (np.arange(n) + 0.5) / n
    y = switching_function(s, N)
    direct = np.array([abs(np.mean(y * np.exp(1j * x * s)))**2 for x in x_test])
    assert np.allclose(direct, filter_closed(x_test, N), rtol=1e-4, atol=1e-9)

# --- frequency quadrature of the filter against the time-domain sum ---
nodes, gl = np.polynomial.legendre.leggauss(60)
u_low, w_low = (nodes + 1) / 2, gl / 2
x_low = u_low**4
x_high = np.linspace(1, 4001, 400001)
worst_quad = 0.0
for N in (1, 2, 3, 8):
    F_low, F_high = filter_closed(x_low, N), filter_from_jumps(x_high, N)
    for alpha in (0.5, 1, 1.5, 2, 2.5, 3.5):
        if alpha > 3 and N % 2:
            continue
        low = np.sum(w_low * 4 * u_low**3 * F_low * x_low**(-alpha))
        high = simpson(F_high * x_high**(-alpha), x=x_high)
        tail = (4 * N + 2) * x_high[-1]**(-alpha - 1) / (alpha + 1)
        C_quad = (low + high + tail) / (2 * np.pi)
        worst_quad = max(worst_quad, abs(C_quad / weight_exact(alpha, N) - 1))
assert worst_quad < 1e-4

# --- Gaussian average: simulated Brownian noise (alpha = 2, A = 1) ---
N, steps, paths = 4, 400, 20000
T = (24 * N**2)**(1 / 3)
dt = T / steps
noise = np.cumsum(rng.normal(size=(paths, steps)) * np.sqrt(dt), axis=1)
noise += 5 * rng.normal(size=(paths, 1))
y = switching_function((np.arange(steps) + 0.5) / steps, N)
W_sim = np.mean(np.cos(noise @ y * dt))
W_pred = np.exp(-weight_exact(2, N) * T**3)
assert abs(W_sim - W_pred) < 0.025      # about six statistical errors
del noise
for N in (1, 2, 3, 7, 20):
    assert abs(weight_exact(2, N) * 24 * N**2 - 1) < 1e-10

# --- large-N law, its corrections and its limits ---
print("Largest relative gap, quadrature vs finite sum: %.1e" % worst_quad)
print("Brownian noise, N=4: W simulated %.3f, predicted %.3f" % (W_sim, W_pred))
print("alpha, K, N^alpha*C_N/K at N=1024, T2 exponent (512->1024), alpha/(alpha+1)")
for alpha in (0.5, 1, 1.5, 2, 2.5, 3.5, 4.5):
    C512, C1024 = weight_exact(alpha, 512), weight_exact(alpha, 1024)
    K = K_comb(alpha)
    ratio = C1024 * 1024.0**alpha / K
    slope = -np.log2(C1024 / C512) / (alpha + 1)
    if alpha < 3:
        assert abs(ratio - 1) < 5 / 1024
        assert abs(slope - alpha / (alpha + 1)) < 1e-3
        if alpha < 2:
            err512 = C512 * 512.0**alpha / K - 1
            assert abs(err512 / (ratio - 1) - 2) < 0.1
    else:
        two_terms = K * 1024.0**(-alpha) + L_leak(alpha) * 1024.0**(-4)
        assert abs(C1024 / two_terms - 1) < 5 / 1024
        target = min(alpha, 4) / (alpha + 1)
        assert abs(slope - target) < 0.01
    print("  %.1f  %.6f  %.5f  %.4f  %.4f"
          % (alpha, K, ratio, slope, alpha / (alpha + 1)))
print("Leak-limited exponent 4/(alpha+1) at alpha=4.5: %.4f" % (4 / 5.5))
print("Leak coefficient L: %.5f (alpha=3.5), %.5f (alpha=4.5)"
      % (L_leak(3.5), L_leak(4.5)))

# --- worked example: Si/SiGe dot, rough typical inputs ---
e, hbar, h_planck, kB = const.e, const.hbar, const.h, const.k
muB = const.physical_constants["Bohr magneton"][0]
mass_ratio, orbital_meV = 0.19, 1.5
energy_noise_ueV, length_nm = 1.0, 100.0
grad_long, grad_trans, field_T, g_factor = 0.2, 1.0, 0.5, 2.0   # mT/nm, mT/nm, T
mass = mass_ratio * const.m_e
omega0 = orbital_meV * 1e-3 * e / hbar
stiffness = mass * omega0**2

# displacement of an oscillator by a force, by diagonalization
x0 = np.sqrt(hbar / (2 * mass * omega0))
force_test = 0.01e-3 * e / 1e-9
lower = np.diag(np.sqrt(np.arange(1, 40)), 1)
x_op = x0 * (lower + lower.T)
H = (hbar * omega0 * np.diag(np.arange(40.0)) - force_test * x_op) / e
ground = np.linalg.eigh(H)[1][:, 0]
assert abs(ground @ x_op @ ground / (force_test / stiffness) - 1) < 1e-6

force = energy_noise_ueV * 1e-6 * e / (length_nm * 1e-9)
shift = force / stiffness                              # m per sqrt(Hz) at 1 Hz
nu_noise = g_factor * muB * grad_long * 1e6 * shift / h_planck
S1 = nu_noise**2                                       # S_nu(f) = S1/f, one-sided
A = 4 * np.pi**3 * S1


def T2_exact(N):
    return 1 / np.sqrt(A * weight_exact(1, N))


# explicit time integration of noise modes drawn from the one-sided spectrum
N = 16
T = T2_exact(N)
t = (np.arange(6400) + 0.5) / 6400 * T
y = switching_function(t / T, N)
log_f = np.linspace(np.log(1e-3 / T), np.log(20 * N / T), 1500)
chi_modes = 0.0
for f_block in np.array_split(np.exp(log_f), 10):
    amp = np.exp(2j * np.pi * np.outer(f_block, t)) @ y * (T / 6400) * 2 * np.pi
    chi_modes += 0.5 * np.sum(np.abs(amp)**2) * S1 * (log_f[1] - log_f[0])
assert abs(chi_modes - 1) < 0.01

print("Inputs: mass %.2f m_e, orbital energy %.1f meV, field %.1f T, g %.1f"
      % (mass_ratio, orbital_meV, field_T, g_factor))
print("Inputs: energy noise %.1f ueV/sqrt(Hz) at 1 Hz over %.0f nm"
      % (energy_noise_ueV, length_nm))
print("Inputs: gradient %.1f mT/nm along the field, %.1f mT/nm across it"
      % (grad_long, grad_trans))
print("Displacement noise at 1 Hz: %.3f pm/sqrt(Hz)" % (shift * 1e12))
print("Larmor frequency noise at 1 Hz: %.2f kHz/sqrt(Hz)" % (nu_noise / 1e3))
print("Noise strength A (alpha=1): %.3e s^-2" % A)
print("chi at T2 from explicit noise modes, N=16: %.4f" % chi_modes)
print("N, T2 exact (us), T2 asymptotic (us), pass frequency N/(2 T2) (kHz)")
for N in (1, 2, 4, 16, 64, 256):
    T = T2_exact(N)
    print("  %d  %.2f  %.2f  %.1f"
          % (N, T * 1e6, np.sqrt(N / (A * K_comb(1))) * 1e6, N / (2 * T) / 1e3))
T1pulse, T256 = T2_exact(1), T2_exact(256)
print("Gain T2(256)/T2(1): %.2f; mean exponent 1->256: %.4f"
      % (T256 / T1pulse, np.log(T256 / T1pulse) / np.log(256)))

# --- effects left out, sized for N = 256 ---
pulse_ns, pulse_error, relax_s = 100.0, 1e-3, 0.1
nuclear_T2star_us, nuclear_corr_s = 1.0, 1.0
temperature_K, valley_meV = 0.1, 0.1
N = 256
spacing = T256 / N


def harmonic_sum(duty):
    """Comb sum (alpha=1) with both toggled noise components, finite pulses."""
    n = 2**15
    s = (np.arange(n) + 0.5) / n * 2                   # time / pulse spacing
    if duty == 0:
        angle = np.pi * ((s > 0.5).astype(float) + (s > 1.5))
    else:
        angle = np.pi * (np.clip((s - 0.5) / duty + 0.5, 0, 1)
                         + np.clip((s - 1.5) / duty + 0.5, 0, 1))
    k = np.arange(1, 2000)
    power = sum(np.abs(np.fft.fft(c)[1:2000] / n)**2
                for c in (np.cos(angle), np.sin(angle)))
    return np.sum(power / k)


assert abs(harmonic_sum(0) / (4 / np.pi**2 * odd_sum(3)) - 1) < 1e-3
duty = pulse_ns * 1e-9 / spacing
width_change = harmonic_sum(duty) / harmonic_sum(0) - 1
sigma_nuc = np.sqrt(2) / (nuclear_T2star_us * 1e-6)
A_nuc = 2 * sigma_nuc**2 / nuclear_corr_s
rabi = np.pi / (pulse_ns * 1e-9)


def total_loss(T, N):
    return (A * weight_exact(1, N) * T**2 + N * pulse_error + T / (2 * relax_s)
            + A_nuc * weight_exact(2, N) * T**3)


x_rms = shift * np.sqrt(np.log(1e6))                   # band 1 Hz to 1 MHz
second_order = (grad_trans * 1e6)**2 * x_rms / (2 * field_T * grad_long * 1e6)
valley_pop = np.exp(-valley_meV * 1e-3 * e / (kB * temperature_K))
white_floor = np.sqrt(0.1 / (np.pi**2 * T256))
white_chi = 0.5 * (2 * np.pi)**2 * white_floor**2 / 2 * T256
assert abs(white_chi - 0.1) < 1e-9

print("Inputs: pi pulse %.0f ns, loss per pulse %.3f, T1 %.1f s"
      % (pulse_ns, pulse_error, relax_s))
print("Inputs: nuclear T2* %.1f us, nuclear correlation time %.1f s"
      % (nuclear_T2star_us, nuclear_corr_s))
print("Inputs: temperature %.1f K, valley splitting %.1f meV"
      % (temperature_K, valley_meV))
print("N=256: pulse spacing %.3f us, pulse duty %.4f" % (spacing * 1e6, duty))
print("N=256: change of chi from pulse width: %.2f percent" % (100 * width_change))
print("N=256: added exponent from pulse errors: %.3f" % (N * pulse_error))
print("N=256: added exponent from relaxation: %.5f" % (T256 / (2 * relax_s)))
print("Added exponent from nuclear drift: %.1e (N=1), %.1e (N=256)"
      % (A_nuc * weight_exact(2, 1) * T1pulse**3,
         A_nuc * weight_exact(2, N) * T256**3))
print("Static nuclear detuning / Rabi frequency (rms): %.4f" % (sigma_nuc / rabi))
print("Second-order transverse / longitudinal gradient shift (rms motion, no transverse field at dot center): %.1e" % second_order)
print("Thermal upper-valley Boltzmann factor: %.1e" % valley_pop)
print("White floor adding 0.1 to chi at N=256: %.2f Hz/sqrt(Hz)" % white_floor)
for N in (64, 256):
    T_real = brentq(lambda T: total_loss(T, N) - 1, 1e-7, 1e-2)
    assert T_real < T2_exact(N)
    print("T2 with pulse errors, T1, nuclear drift, N=%d: %.1f us"
          % (N, T_real * 1e6))
print("OK")
```

Running it gives:

```
Largest relative gap, quadrature vs finite sum: 1.2e-06
Brownian noise, N=4: W simulated 0.370, predicted 0.368
alpha, K, N^alpha*C_N/K at N=1024, T2 exponent (512->1024), alpha/(alpha+1)
  0.5  0.252516  0.99988  0.3332  0.3333
  1.0  0.135689  0.99984  0.4999  0.5000
  1.5  0.074760  0.99987  0.5999  0.6000
  2.0  0.041667  1.00000  0.6667  0.6667
  2.5  0.023355  1.00042  0.7145  0.7143
  3.5  0.007393  1.05196  0.7841  0.7778
  4.5  0.002349  114.20847  0.7282  0.8182
Leak-limited exponent 4/(alpha+1) at alpha=4.5: 0.7273
Leak coefficient L: 0.01247 (alpha=3.5), 0.00831 (alpha=4.5)
Inputs: mass 0.19 m_e, orbital energy 1.5 meV, field 0.5 T, g 2.0
Inputs: energy noise 1.0 ueV/sqrt(Hz) at 1 Hz over 100 nm
Inputs: gradient 0.2 mT/nm along the field, 1.0 mT/nm across it
Displacement noise at 1 Hz: 1.782 pm/sqrt(Hz)
Larmor frequency noise at 1 Hz: 9.98 kHz/sqrt(Hz)
Noise strength A (alpha=1): 1.235e+10 s^-2
chi at T2 from explicit noise modes, N=16: 0.9999
N, T2 exact (us), T2 asymptotic (us), pass frequency N/(2 T2) (kHz)
  1  27.09  24.43  18.5
  2  36.00  34.55  27.8
  4  49.89  48.86  40.1
  16  98.22  97.71  81.4
  64  195.68  195.42  163.5
  256  390.97  390.85  327.4
Gain T2(256)/T2(1): 14.43; mean exponent 1->256: 0.4814
Inputs: pi pulse 100 ns, loss per pulse 0.001, T1 0.1 s
Inputs: nuclear T2* 1.0 us, nuclear correlation time 1.0 s
Inputs: temperature 0.1 K, valley splitting 0.1 meV
N=256: pulse spacing 1.527 us, pulse duty 0.0655
N=256: change of chi from pulse width: 0.39 percent
N=256: added exponent from pulse errors: 0.256
N=256: added exponent from relaxation: 0.00195
Added exponent from nuclear drift: 3.3e-03 (N=1), 1.5e-04 (N=256)
Static nuclear detuning / Rabi frequency (rms): 0.0450
Second-order transverse / longitudinal gradient shift (rms motion, no transverse field at dot center): 3.3e-05
Thermal upper-valley Boltzmann factor: 9.1e-06
White floor adding 0.1 to chi at N=256: 5.09 Hz/sqrt(Hz)
T2 with pulse errors, T1, nuclear drift, N=64: 189.2 us
T2 with pulse errors, T1, nuclear drift, N=256: 336.8 us
OK
```
